# Damped STLS Iteration for a Two-Dimensional Electron Gas at rs = 2: test program

```python
"""Contact pair correlation of a two-dimensional electron gas at rs = 2.

Result under test: the random-phase approximation (RPA) gives g(0) < 0, and the
self-consistent Singwi-Tosi-Land-Sjolander (STLS) local field G(q) removes more
than half of that negativity.
Symbols: q, p = wavevectors in units of the Fermi wavevector kF; r in 1/kF;
u = frequency/(q vF) on the imaginary axis; S = static structure factor;
hole = S - 1; COUPLING/q = Coulomb interaction times density of states;
F = form factor of a layer of finite width (1 for an ideal layer);
field = F*G, so the effective interaction is COUPLING/q * (F - field).
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipe, ellipk, j0, j1

RS = 2.0
COUPLING = np.sqrt(2.0) * RS
PI = np.pi


def unit_gauss(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2


def momentum_grid(n):
    """Nodes on [0,2] and, through q = 2/t, on [2,infinity)."""
    t, w = unit_gauss(n)
    return np.concatenate([2 * t, 2 / t]), np.concatenate([2 * w, 2 * w / t**2])


def free_response(q, u):
    """-chi0/N0 at imaginary frequency, in a form free of cancellation."""
    z = q / 2 + 1j * u
    total = z + np.sqrt(z * z - 1)
    return 2 / q * total.real / np.abs(total)**2


def response_table(q, n=120):
    t, w = unit_gauss(n)
    scale = 1 + q / 2
    u = np.outer(scale, t**2 / (1 - t))
    du = np.outer(scale, w * t * (2 - t) / (1 - t)**2)
    return free_response(q[:, None], u), du


def free_hole(q):
    x = np.minimum(q / 2, 1.0)
    s0 = 2 / PI * (np.arcsin(x) + x * np.sqrt(1 - x * x))
    return np.where(q < 2, s0 - 1, 0.0)


def hole_function(q, table, strength):
    """S - 1 for the effective interaction COUPLING/q * strength."""
    f, du = table
    w = (COUPLING / q * strength)[:, None]
    denominator = 1 + w * f
    assert denominator.min() > 0, "static instability met"
    return free_hole(q) - 2 * q / PI * np.sum(du * w * f**2 / denominator, axis=1)


def form_factor(x):
    """Ground state of a hard-wall well; x = wavevector * width."""
    x = np.maximum(x, 1e-6)
    d = x * x + 4 * PI**2
    return (3 * x + 8 * PI**2 / x + 32 * PI**4 * np.expm1(-x) / (x * x * d)) / d


def angular_kernel(q, p, width=0.0):
    """Integral over angle of cos(q, q-p) * F(|q-p|)."""
    q, p = q[:, None], p[None, :]
    ratio = np.minimum(q, p) / np.maximum(q, p)
    m = np.minimum(ratio**2, 1 - 1e-15)
    e = ellipe(m)
    kernel = np.where(p <= q, 4 * e, 4 / ratio * (e - (1 - m) * ellipk(m)))
    if width > 0:
        t, w = unit_gauss(64)
        for angle, weight in zip(PI * t, 2 * PI * w):
            s2 = np.sin(angle / 2)**2
            k = np.sqrt((q - p)**2 + 4 * q * p * s2)
            cosine = (q - p + 2 * p * s2) / k
            kernel = kernel - weight * cosine * (1 - form_factor(k * width))
    return kernel


def solve(n, width=0.0, start=None):
    """Damped STLS iteration; without a start function the first S is RPA."""
    q, wq = momentum_grid(n)
    table = response_table(q)
    F = form_factor(q * width) if width > 0 else np.ones_like(q)
    matrix = -angular_kernel(q, q, width) * (q * wq) / (2 * PI)
    field = np.zeros_like(q) if start is None else start(q)
    history = []
    for _ in range(300):
        hole = hole_function(q, table, F - field)
        history.append(1 + np.sum(q * wq * hole))
        new = matrix @ hole
        if np.max(np.abs(new - field)) < 1e-12:
            break
        field = 0.5 * (field + new)
    else:
        raise RuntimeError("no convergence")
    return SimpleNamespace(q=q, wq=wq, table=table, matrix=matrix, field=field,
                           hole=hole, history=history, contact=history[-1],
                           rpa_hole=hole_function(q, table, F))


def local_field(sol, q):
    return -(angular_kernel(q, sol.q) * (sol.q * sol.wq)) @ sol.hole / (2 * PI)


# ---------------------------------------------------------------- solutions
sol = solve(160)
coarse = solve(80)
g_rpa, g_stls = sol.history[0], sol.contact
q, wq = sol.q, sol.wq

# ------------------------------------------------ tests of the ingredients
for qt, ut in [(1.3, 0.4), (3.0, 0.7)]:
    k, wk = unit_gauss(80)
    phi = 2 * PI * np.arange(400) / 400
    gap = qt * np.outer(k, np.cos(phi)) + qt**2 / 2
    direct = np.sum((k * wk)[:, None] * gap / (gap**2 + (qt * ut)**2)) * 2 / 400
    assert abs(direct - free_response(qt, ut)) < 1e-6

test_width = 0.7
for qt, pt in [(1.3, 0.8), (0.6, 1.7)]:
    def distance(a):
        return np.sqrt(qt**2 + pt**2 - 2 * qt * pt * np.cos(a))
    for width in (0.0, test_width):
        def integrand(a):
            F = form_factor(distance(a) * width) if width > 0 else 1.0
            return 2 * (qt - pt * np.cos(a)) / distance(a) * F
        direct = quad(integrand, 0, PI)[0]
        formula = angular_kernel(np.array([qt]), np.array([pt]), width)[0, 0]
        assert abs(direct - formula) < 1e-6

t, w = unit_gauss(40)
za, zb = t[:, None], t[:, None] * t[None, :]
direct = np.sum(2 * w[:, None] * w * za * 4 * np.sin(PI * za)**2
                * np.sin(PI * zb)**2 * np.exp(-1.5 * (za - zb)))
assert abs(direct - form_factor(1.5)) < 1e-8

f, du = sol.table
s_free = 2 * q / PI * np.sum(f * du, axis=1)
middle = (q > 0.05) & (q < 20)
assert np.max(np.abs(s_free - 1 - free_hole(q))[middle]) < 1e-4
g_free = 1 + np.sum(q * wq * free_hole(q))
assert abs(g_free - 0.5) < 1e-5


# S from the real-frequency spectrum, where only the pair continuum exists
def psi(z):
    return z - np.sqrt(z - 1 + 0j) * np.sqrt(z + 1 + 0j)


node = np.argmin(np.abs(q - 2.5))
for strength, hole in [(1.0, sol.rpa_hole), (1 - sol.field[node], sol.hole)]:
    def loss(a):
        chi0 = (psi(np.sin(a)) - psi(np.sin(a) + q[node])) / q[node]
        chi = chi0 / (1 - COUPLING / q[node] * strength * chi0)
        return -chi.imag * np.cos(a)
    s_real = 2 * q[node] / PI * quad(loss, -PI / 2, PI / 2)[0]
    assert abs(s_real - 1 - hole[node]) < 1e-5

low = np.argmin(q)
plasmon_ratio = (1 + sol.hole[low]) * np.sqrt(2 * COUPLING) / q[low]**1.5
assert abs(plasmon_ratio - 1) < 2e-3

# large-q tails
high = np.argmax(q)
tail_rpa = -sol.rpa_hole[high] * q[high]**3
tail_stls = -sol.hole[high] * q[high]**3
assert abs(tail_rpa - COUPLING) < 2e-3
assert abs(tail_stls - COUPLING * g_stls) < 2e-3

# --------------------------------------------------- pair function g(r)
t, w = unit_gauss(32)
fine_q = np.concatenate([2 * i + 2 * t for i in range(30)])
fine_w = np.tile(2 * w, 30)
fine_table = response_table(fine_q)


def pair_function(strength, contact_factor):
    """Hankel transform of S-1 with its slow tail transformed analytically."""
    a, c = 2.0, COUPLING * contact_factor
    rest = hole_function(fine_q, fine_table, strength) + c / (fine_q**2 + a * a)**1.5

    def g(r):
        r = np.atleast_1d(r)
        return 1 - c * np.exp(-a * r) / a + j0(np.outer(r, fine_q)) @ (fine_q * fine_w * rest)
    return g


pair_rpa = pair_function(np.ones_like(fine_q), 1.0)
pair_stls = pair_function(1 - local_field(sol, fine_q), g_stls)
assert abs(pair_rpa(0.0)[0] - g_rpa) < 1e-3
assert abs(pair_stls(0.0)[0] - g_stls) < 1e-3

# the converged local field must also follow from the real-space force law
t, w = unit_gauss(400)
r, wr = 30 * t, 30 * w
g_r = pair_stls(r)
q_check = np.array([0.5, 1.0, 2.0, 4.0])
G_check = local_field(sol, q_check)
G_real = np.array([np.sum(wr * (1 - g_r) * j1(k * r) / r) for k in q_check])
real_space_error = np.max(np.abs(G_real - G_check))
assert real_space_error < 1e-3

# ----------------------------------------------- behaviour of the iteration
other = solve(160, start=lambda k: 0.5 * k / np.sqrt(k * k + 1))
start_difference = np.max(np.abs(other.field - sol.field))
assert start_difference < 1e-10
grid_shift_rpa = g_rpa - coarse.history[0]
grid_shift = g_stls - coarse.contact
assert abs(grid_shift) < 1e-3 and abs(grid_shift_rpa) < 1e-3

w_eff = (COUPLING / q * (1 - sol.field))[:, None]
slope = 2 / PI * COUPLING * np.sum(du * f**2 / (1 + w_eff * f)**2, axis=1)
eigenvalues = np.linalg.eigvals(sol.matrix * slope[None, :])
dominant = eigenvalues[np.argmax(np.abs(eigenvalues))]
assert abs(dominant.imag) < 1e-8 and dominant.real < 0
trial = sol.field * (1 + 1e-4)
for _ in range(8):
    old_error = trial - sol.field
    trial = sol.matrix @ hole_function(q, sol.table, 1 - trial)
observed = np.dot(trial - sol.field, old_error) / np.dot(old_error, old_error)
assert abs(observed / dominant.real - 1) < 0.03

# ---------------------------------------------------------- main statement
removed = 1 - max(0.0, -g_stls) / (-g_rpa)
assert g_rpa < 0
assert g_stls > g_rpa and removed > 0.5
gain = q * wq * (sol.hole - sol.rpa_hole)
gain_low, gain_high = gain[q < 2].sum(), gain[q > 2].sum()

# ------------------------------------------- GaAs layer, rough parameters
mass, eps, well_nm, temperature = 0.067, 12.9, 10.0, 1.0
bohr = sc.physical_constants["Bohr radius"][0] * eps / mass
density = 1 / (PI * (RS * bohr)**2)
kf = np.sqrt(2 * PI * density)
fermi = (sc.hbar * kf)**2 / (2 * mass * sc.m_e)
subband = 3 * (sc.hbar * PI / (well_nm * 1e-9))**2 / (2 * mass * sc.m_e)
width = kf * well_nm * 1e-9
thick, thick_coarse = solve(160, width), solve(80, width)
thick_shift = thick.contact - thick_coarse.contact
assert abs(thick_shift) < 2e-3


def negative_radius(g):
    if g(0.0)[0] >= 0:
        return 0.0
    return brentq(lambda x: g(x)[0], 0.0, 3.0)


radius_rpa, radius_stls = negative_radius(pair_rpa), negative_radius(pair_stls)
nm = 1e9 / kf
meV = sc.e * 1e-3

print(f"rs = {RS:.1f} (dimensionless)")
print(f"coupling sqrt(2)*rs = {COUPLING:.4f} (dimensionless)")
print(f"g(0) without interaction = {g_free:.5f}")
print(f"g(0) RPA = {g_rpa:.4f}")
print(f"g(0) STLS = {g_stls:.4f}")
print(f"share of RPA negativity removed = {100 * removed:.1f} %")
print(f"rise of g(0), part from q < 2kF = {gain_low:.4f}")
print(f"rise of g(0), part from q > 2kF = {gain_high:.4f}")
for i in (1, 2, 3, 4, 6, 10):
    print(f"g(0) after {i} damped updates = {sol.history[i]:.5f}")
print(f"updates to reach change 1e-12 = {len(sol.history) - 1}")
print(f"dominant eigenvalue of full step = {dominant.real:.4f}")
print(f"observed full-step error ratio = {observed:.4f}")
print(f"largest G difference, other start = {start_difference:.1e}")
for k, a, b in zip(q_check, G_check, G_real):
    print(f"G at q = {k:.1f} kF: momentum {a:.4f}, real space {b:.4f}")
print(f"G at largest node = {sol.field[high]:.4f}")
print(f"tail q^3(1-S)/kF^3: RPA {tail_rpa:.4f}, STLS {tail_stls:.4f}")
print(f"S(q)/plasmon limit at q = {q[low]:.2e} kF: {plasmon_ratio:.5f}")
for x in (0.25, 0.5, 1.0, 2.0, 4.0):
    print(f"g at kF r = {x:.2f}: RPA {pair_rpa(x)[0]:.4f}, STLS {pair_stls(x)[0]:.4f}")
print(f"smallest sampled STLS g(r) = {min(g_r.min(), g_stls):.4f}")
print(f"grid shift of g(0), 160 vs 80 nodes: RPA {grid_shift_rpa:.1e}, STLS {grid_shift:.1e}")
print(f"GaAs rough inputs: mass {mass} m_e, dielectric constant {eps}")
print(f"effective Bohr radius = {bohr * 1e9:.2f} nm")
print(f"density = {density * 1e-4:.3e} cm^-2")
print(f"Fermi wavevector = {kf * 1e-9:.4f} nm^-1")
print(f"Fermi energy = {fermi / meV:.3f} meV = {fermi / sc.k:.1f} K")
print(f"radius of negative g: RPA {radius_rpa * nm:.2f} nm, STLS {radius_stls * nm:.2f} nm")
print(f"well width = {well_nm:.1f} nm, kF*width = {width:.3f}")
print(f"g(0) in well: RPA {thick.history[0]:.4f}, STLS {thick.contact:.4f}")
print(f"grid shift of STLS g(0) in well = {thick_shift:.1e}")
print(f"second-subband gap = {subband / meV:.0f} meV")
print(f"T/TF at {temperature:.0f} K = {temperature * sc.k / fermi:.4f}")
print("all tests passed")
```

Running it gives:

```
rs = 2.0 (dimensionless)
coupling sqrt(2)*rs = 2.8284 (dimensionless)
g(0) without interaction = 0.50000
g(0) RPA = -1.3481
g(0) STLS = 0.0422
share of RPA negativity removed = 100.0 %
rise of g(0), part from q < 2kF = 0.2477
rise of g(0), part from q > 2kF = 1.1427
g(0) after 1 damped updates = -0.04489
g(0) after 2 damped updates = 0.09268
g(0) after 3 damped updates = 0.06803
g(0) after 4 damped updates = 0.05198
g(0) after 6 damped updates = 0.04333
g(0) after 10 damped updates = 0.04223
updates to reach change 1e-12 = 37
dominant eigenvalue of full step = -0.8988
observed full-step error ratio = -0.8988
largest G difference, other start = 7.8e-13
G at q = 0.5 kF: momentum 0.2859, real space 0.2859
G at q = 1.0 kF: momentum 0.5213, real space 0.5213
G at q = 2.0 kF: momentum 0.7754, real space 0.7754
G at q = 4.0 kF: momentum 0.8917, real space 0.8917
G at largest node = 0.9578
tail q^3(1-S)/kF^3: RPA 2.8284, STLS 0.1195
S(q)/plasmon limit at q = 1.12e-04 kF: 1.00000
g at kF r = 0.25: RPA -0.7144, STLS 0.1044
g at kF r = 0.50: RPA -0.2208, STLS 0.2056
g at kF r = 1.00: RPA 0.4242, STLS 0.4480
g at kF r = 2.00: RPA 0.9109, STLS 0.8413
g at kF r = 4.00: RPA 0.9978, STLS 1.0042
smallest sampled STLS g(r) = 0.0422
grid shift of g(0), 160 vs 80 nodes: RPA -2.0e-11, STLS 3.4e-08
GaAs rough inputs: mass 0.067 m_e, dielectric constant 12.9
effective Bohr radius = 10.19 nm
density = 7.666e+10 cm^-2
Fermi wavevector = 0.0694 nm^-1
Fermi energy = 2.739 meV = 31.8 K
radius of negative g: RPA 9.21 nm, STLS 0.00 nm
well width = 10.0 nm, kF*width = 0.694
g(0) in well: RPA -0.7035, STLS 0.0849
grid shift of STLS g(0) in well = 7.7e-08
second-subband gap = 168 meV
T/TF at 1 K = 0.0315
all tests passed
```
